# Powder EPR Spectrum of an Axial Kramers Doublet Without Hyperfine Structure, part 1

(Sections cited here and not found follow in the second part.)

**Q.** The continuous-wave EPR spectrum of a powder of axially symmetric ions without hyperfine structure is supposed to have sharp features at two fields, even though the crystallites point in every direction. I doubt it. Before anything else, why should an ion with many levels behave like a spin one-half with a matrix in place of a $g$ factor?

**A.** Take an ion with an odd number of electrons and no nuclear spin. Fields are given in mT and frequencies in GHz, since atomic units are unnatural for this experiment. The Zeeman energy is $\mu_B\,\mathbf B\cdot\mathbf M$ with $\mathbf M=\mathbf L+g_e\mathbf s$, where $\mathbf L$ and $\mathbf s$ are the total orbital and spin angular momenta in units of $\hbar$, and $g_e>0$. Time reversal $\Theta$ is antiunitary, so $\langle\Theta a|\Theta b\rangle=\langle a|b\rangle^*$, and for an odd number of electrons $\Theta^2=-1$. Putting $b=\Theta a$ gives $-\langle\Theta a|a\rangle=\langle a|\Theta a\rangle^*=\langle\Theta a|a\rangle$, so $|a\rangle$ and $|\bar a\rangle=\Theta|a\rangle$ are orthogonal. The zero-field Hamiltonian commutes with $\Theta$, so the two states are degenerate. This is a Kramers doublet. Suppose it lies a distance $\Delta\gg\mu_BB$ from all other levels. To first order in $B$ only the $2\times2$ matrices of $M_x,M_y,M_z$ inside the doublet matter.

Angular momentum is odd under time reversal, $M_a\Theta=-\Theta M_a$. Therefore

$$\langle\bar a|M_a|\bar a\rangle=-\langle\Theta a|\Theta M_a a\rangle=-\langle a|M_a|a\rangle^*=-\langle a|M_a|a\rangle ,$$

the last step because a diagonal element of a Hermitian operator is real. Each $M_a$ is traceless. A traceless Hermitian $2\times2$ matrix is a real combination of the three Pauli matrices, so with the effective spin $\mathbf S=\boldsymbol\sigma/2$,

$$M_a=\sum_b g_{ab}S_b,\qquad H=\mu_B\sum_{ab}B_a\,g_{ab}\,S_b .$$

**Q.** The nine numbers $g_{ab}$ depend on which basis of the doublet I choose. How does axial symmetry leave only two?

**A.** Use a combination that does not depend on the basis. Since $\mathrm{Tr}(S_bS_c)=\delta_{bc}/2$,

$$G_{aa'}=2\,\mathrm{Tr}(M_aM_{a'})=\sum_b g_{ab}\,g_{a'b},$$

and a trace is unchanged by a unitary change of basis. Let the site have a rotation axis $z$ of order $n\ge3$. The rotation by $\alpha=2\pi/n$ maps the doublet onto itself and rotates $\mathbf M$ as a vector, so the symmetric tensor $G$ equals its rotated self. Under that rotation $G_{xz}+iG_{yz}$ is multiplied by a phase $e^{\pm i\alpha}$, and $\tfrac12(G_{xx}-G_{yy})+iG_{xy}$ by $e^{\pm2i\alpha}$. Neither phase equals 1 for $n\ge3$, so both combinations vanish and $G=\mathrm{diag}(g_\perp^2,g_\perp^2,g_\parallel^2)$.

The three rows of $g_{ab}$ are then mutually orthogonal vectors of lengths $g_\perp,g_\perp,g_\parallel$. A change of doublet basis rotates $\mathbf S$, and a rotation can lay these vectors along the axes, up to one overall sign that records their handedness. Every quantity below is built from lengths and scalar products of vectors $g\mathbf v$, which depend on $G$ alone, so that sign drops out for a linearly polarised microwave field. I take $g=\mathrm{diag}(g_\perp,g_\perp,g_\parallel)$ with both numbers non-negative.

**Q.** Then what is the splitting for a field at angle $\theta$ to the axis? I would guess the average $g_\parallel\cos^2\theta+g_\perp\sin^2\theta$.

**A.** That combination is $\mathbf n\cdot g\mathbf n$, the projection of the effective field on the applied one, and the splitting is set by the full length instead. Write $\mathbf B=B\mathbf n$ and, by axial symmetry, $\mathbf n=(\sin\theta,0,\cos\theta)$. Then $H=\tfrac12\mu_BB\,\mathbf a\cdot\boldsymbol\sigma$ with $\mathbf a=g\mathbf n=(g_\perp\sin\theta,\,0,\,g_\parallel\cos\theta)$. The Pauli matrices obey $\sigma_b\sigma_c+\sigma_c\sigma_b=2\delta_{bc}$, so $(\mathbf a\cdot\boldsymbol\sigma)^2=|\mathbf a|^2$. A traceless matrix whose square is $|\mathbf a|^2$ has eigenvalues $\pm|\mathbf a|$. The levels are $\pm\tfrac12g(\theta)\mu_BB$ with

$$g(\theta)=\sqrt{g_\parallel^2\cos^2\theta+g_\perp^2\sin^2\theta}.$$

The eigenstates $|\pm\rangle$ have their effective spin along $\pm\mathbf m$, where $\mathbf m=\mathbf a/g$. The ratio of its components gives its angle $\theta'$ to the axis, $\tan\theta'=(g_\perp/g_\parallel)\tan\theta$, so the spin leans toward the direction of the larger $g$. At fixed microwave frequency $\nu$ the condition $h\nu=g\mu_BB$ gives the resonance field $B_{\rm res}=B_0/g$ with $B_0=h\nu/\mu_B$. Its extreme values are $B_\parallel=B_0/g_\parallel$ and $B_\perp=B_0/g_\perp$.

**Q.** You dropped the other levels. Should they not change the splitting at relative order $\mu_BB/\Delta$?

**A.** Time reversal removes that order. The second-order effective Hamiltonian inside the doublet is $\sum_k V|k\rangle\langle k|V/(E_0-E_k)$ with $V=\mu_B\mathbf B\cdot\mathbf M$ and $k$ running over the other levels. It contains two factors of the odd operator $V$ and is therefore even. For an even Hermitian operator $O$ the calculation above has the opposite sign, $\langle\bar a|O|\bar a\rangle=\langle a|O|a\rangle$. Choosing $|a\rangle$ as an eigenvector of $O$ in the doublet shows that both eigenvalues are equal. Second order shifts the two levels together. The splitting first changes at third order, by a fraction of order $(\mu_BB/\Delta)^2$ of itself.

**Q.** Grant the splitting. Is every orientation excited equally strongly?

**A.** No. In the usual arrangement the microwave field $B_1\mathbf e_1\cos\omega t$, with $\omega=2\pi\nu$, is perpendicular to $\mathbf B$. It enters through the same $g$ matrix,

$$V(t)=\mu_BB_1\cos\omega t\;\mathbf w\cdot\mathbf S=Fe^{-i\omega t}+Fe^{i\omega t},\qquad \mathbf w=g\mathbf e_1,\quad F=\tfrac12\mu_BB_1\,\mathbf w\cdot\mathbf S .$$

The matrix element follows from the Pauli identity again. Insert $|+\rangle\langle+|+|-\rangle\langle-|=1$ into $\langle-|(\mathbf w\cdot\boldsymbol\sigma)^2|-\rangle=|\mathbf w|^2$:

$$|\mathbf w|^2=|\langle-|\mathbf w\cdot\boldsymbol\sigma|-\rangle|^2+|\langle+|\mathbf w\cdot\boldsymbol\sigma|-\rangle|^2 .$$

The projector on the lower state is $(1-\mathbf m\cdot\boldsymbol\sigma)/2$, and its trace with $\mathbf w\cdot\boldsymbol\sigma$ is $-\mathbf w\cdot\mathbf m$. Hence $|\langle+|\mathbf w\cdot\mathbf S|-\rangle|^2=g_1^2/4$ with $g_1^2=|\mathbf w|^2-(\mathbf w\cdot\mathbf m)^2$, the squared part of $\mathbf w$ normal to the spin axis.

Two unit vectors normal to $\mathbf n$ are $\mathbf e_a=(\cos\theta,0,-\sin\theta)$, in the plane of $z$ and $\mathbf B$, and $\mathbf e_b=(0,1,0)$. Two unit vectors normal to $\mathbf m$ are $\mathbf p=(g_\parallel\cos\theta,0,-g_\perp\sin\theta)/g$ and $\mathbf e_b$ itself. Then

$$g\mathbf e_a\cdot\mathbf p=\frac{g_\perp g_\parallel\cos^2\theta+g_\parallel g_\perp\sin^2\theta}{g}=\frac{g_\perp g_\parallel}{g},\qquad g\mathbf e_b\cdot\mathbf e_b=g_\perp ,$$

while $g\mathbf e_a\cdot\mathbf e_b=0$ and $g\mathbf e_b\cdot\mathbf p=0$. For $\mathbf e_1=\cos\psi\,\mathbf e_a+\sin\psi\,\mathbf e_b$ this gives $g_1^2=\cos^2\psi\,g_\perp^2g_\parallel^2/g^2+\sin^2\psi\,g_\perp^2$. In a powder, crystallites that share $\theta$ are turned about $\mathbf B$ at random, so $\psi$ is uniform and both $\cos^2\psi$ and $\sin^2\psi$ average to $\tfrac12$:

$$\langle g_1^2\rangle=\frac{g_\perp^2\,(g^2+g_\parallel^2)}{2g^2}.$$

It equals $g_\perp^2$ at $\theta=0$ and $(g_\perp^2+g_\parallel^2)/2$ at $\theta=90^\circ$. The component of $\mathbf w$ along $\mathbf m$ is diagonal in $|\pm\rangle$; it modulates the splitting and drives no transition at first order in $B_1$.

**Q.** And the numerical factors in the rate?

**A.** Let $\epsilon=g\mu_BB-h\nu$. Near resonance only the term $Fe^{-i\omega t}$ accumulates, and first-order perturbation theory gives the upper-state amplitude $c_+(t)=-(i/\hbar)F_{+-}\int_0^te^{i\epsilon t'/\hbar}dt'$, so

$$|c_+|^2=|F_{+-}|^2\,\frac{4\sin^2(\epsilon t/2\hbar)}{\epsilon^2}.$$

As a function of $\epsilon$ the fraction narrows with growing $t$ and has area $2\pi t/\hbar$, from $\int\sin^2x/x^2\,dx=\pi$ with $x=\epsilon t/2\hbar$. With $|F_{+-}|^2=\tfrac14\mu_B^2B_1^2\cdot\tfrac14g_1^2$ the rate is

$$W=\frac{2\pi}{\hbar}|F_{+-}|^2\delta(\epsilon)=\frac{\pi}{8\hbar}\mu_B^2B_1^2\,g_1^2\;\delta(h\nu-g\mu_BB).$$

The same element fixes the Rabi frequency $2|F_{+-}|/\hbar=\mu_BB_1g_1/2\hbar$. If this frequency is small against the relaxation rates, the rate description holds and the populations keep their thermal values. A stronger drive can saturate the line, by an amount that depends on $g_1$. Upward and downward rates are equal, so $N$ ions in the doublet absorb the power $N\,h\nu\,W\,(p_--p_+)$. The population difference is $\tanh(g\mu_BB/2k_BT)$, and the delta function sets it to $\tanh(h\nu/2k_BT)$, the same for all orientations and all fields of the sweep.

**Q.** Now the powder. How are the values of $g$ distributed?

**A.** In the frame of a crystallite the direction $\mathbf n$ is uniform on the sphere, with probability $\sin\theta\,d\theta\,d\varphi/4\pi$. Integrating over $\varphi$ and putting $u=\cos\theta$, $|du|=\sin\theta\,d\theta$, gives probability $du/2$ on $[-1,1]$. Since $g$ depends on $u^2$ only, the two halves fold together and $u$ is uniform on $[0,1]$. Write $g^2=g_\perp^2+(g_\parallel^2-g_\perp^2)u^2$, assume $g_\parallel\ne g_\perp$, and define $D=|g_\parallel^2-g_\perp^2|$. The differences $g^2-g_\perp^2$ and $g_\parallel^2-g_\perp^2$ have the same sign, so

$$u=\sqrt{\frac{|g^2-g_\perp^2|}{D}},\qquad \left|\frac{du}{dg}\right|=\frac{1}{\sqrt D}\cdot\frac{2g}{2\sqrt{|g^2-g_\perp^2|}} .$$

The map from $u$ to $g$ is monotonic on $[0,1]$, so $P(g)\,|dg|=|du|$ and

$$P(g)=\frac{g}{\sqrt{D\,|g^2-g_\perp^2|}}$$

between $g_\parallel$ and $g_\perp$, and zero outside. The density of resonance fields follows from $g=B_0/B$, $|dg/dB|=B_0/B^2=g/B$:

$$S(B)=P(g)\,\frac gB .$$

Both densities integrate to $\int_0^1du=1$.

**Q.** Is $S(B)$ times $\langle g_1^2\rangle$ then the absorption? It counts the crystallites that resonate at $B$ and weights each by its transition probability.

**A.** One factor is missing, because the delta function in $W$ is one in energy and the spectrometer sweeps the field. The absorbed power is $N\tanh(h\nu/2k_BT)\,(\pi/8\hbar)\mu_B^2B_1^2\,A(B)$, with the dimensionless shape

$$A(B)=\int_0^1du\;\langle g_1^2\rangle\;h\nu\;\delta\big(h\nu-g(u)\mu_BB\big).$$

For a fixed orientation, the argument of the delta function has slope $-g\mu_B$ in $B$, so $\delta(h\nu-g\mu_BB)=\delta(B-B_{\rm res})/(g\mu_B)$. A line of given area in energy covers a field area proportional to $1/g$, since a small $g$ needs a longer sweep to cross the same energy interval. Using $h\nu/\mu_B=B_0$ and $du=S(B')\,dB'$,

$$A(B)=\int dB'\,S(B')\,\langle g_1^2\rangle\frac{B_0}{g}\,\delta(B-B')=\langle g_1^2\rangle\,\frac{B_0}{g}\,S(B).$$

The $1/g$ is the Aasa–Vänngård factor. Substituting $S=Pg/B$ and $B_0/B=g$ gives $A=\langle g_1^2\rangle\,g\,P$, and the two powers of $g$ in the numerator cancel the $g^2$ in the denominator of $\langle g_1^2\rangle$:

$$A(B)=\frac{g_\perp^2\,(g^2+g_\parallel^2)}{2\sqrt{D\,|g^2-g_\perp^2|}},\qquad g=\frac{B_0}{B},$$

for $B$ between $B_\perp$ and $B_\parallel$, and zero outside. The weight $\langle g_1^2\rangle B_0/g$ is smooth and positive across the range when both $g$ values are nonzero. It changes the relative heights in the pattern and leaves the character of the two edges to the orientation density.

**Q.** Then show me the edges. Both ends are extrema of $g(\theta)$, so why should they differ?

**A.** They differ because one extremum is a point on the sphere and the other is a circle. Near $\theta=0$, $g^2=g_\parallel^2+(g_\perp^2-g_\parallel^2)\sin^2\theta$, and $g^2-g_\parallel^2\approx2g_\parallel(g-g_\parallel)$ gives $|g-g_\parallel|\approx D\theta^2/2g_\parallel$. The fraction of orientations inside the cap is $1-u\approx\theta^2/2$. Both are quadratic in $\theta$, so their ratio is finite, $P(g_\parallel)=g_\parallel/D$, as the formula gives with $|g^2-g_\perp^2|=D$. Beyond $g_\parallel$ no orientation exists and the density is zero. This is a step, with

$$S(B_\parallel)=\frac{g_\parallel^2}{B_\parallel D},\qquad A_\parallel\equiv A(B_\parallel)=\frac{g_\perp^2\cdot2g_\parallel^2}{2D}=\frac{g_\perp^2g_\parallel^2}{D}.$$

Near $\theta=90^\circ$, $|g-g_\perp|\approx Du^2/2g_\perp$ is again quadratic in the angular distance, but the belt around the equator holds a fraction $u$ of the orientations, which is linear in it. The fraction grows as $|g-g_\perp|^{1/2}$ and its derivative diverges as $|g-g_\perp|^{-1/2}$. In terms of the field, with $x=|B-B_\perp|$ and $g=g_\perp B_\perp/B$,

$$|g^2-g_\perp^2|=g_\perp^2\,\frac{|B_\perp^2-B^2|}{B^2}=g_\perp^2\,\frac{x\,(B+B_\perp)}{B^2}\approx\frac{2g_\perp^2x}{B_\perp}.$$

Inserting this in $S=g^2/(B\sqrt{D|g^2-g_\perp^2|})$, and multiplying by the weight $\tfrac12(g_\perp^2+g_\parallel^2)B_\perp$ that $\langle g_1^2\rangle B_0/g$ takes at the equator, gives to leading order in $x/B_\perp$

$$S\approx\frac{C_S}{\sqrt x},\quad C_S=\frac{g_\perp}{\sqrt{2DB_\perp}},\qquad A\approx\frac{C}{\sqrt x},\quad C=\tfrac12(g_\perp^2+g_\parallel^2)B_\perp C_S .$$

The divergence is one-sided, on the side of $B_\perp$ that faces $B_\parallel$, and it is integrable: the fraction of crystallites within $x$ of $B_\perp$ is $2C_S\sqrt x$ to the same order.

For an axial doublet with unequal, nonzero $g_\parallel$ and $g_\perp$, the unbroadened powder absorption has a step at $B_\parallel$ and a one-sided, integrable inverse-square-root divergence at $B_\perp$. It remains to find where this picture fails, what a finite linewidth and derivative detection make of the two edges, and what the numbers are for a real ion.
